\section{Kirk limit and knee voltage of a depleted collector}

An n-p-n transistor is treated in one dimension. The collector extends from the base edge at $x=0$ to the subcollector edge at $x=W_C$, with uniform donor density $N_C$ and permittivity $\varepsilon$. The following premises and conventions hold throughout.

\begin{itemize}
\item Electrons cross the collector with one constant velocity $v$, also where the field vanishes. The magnitude of their current density is $J$, and $q>0$ is the elementary charge.
\item The collector contains no holes. The space charge in the base and in the subcollector is compressed into sheets of zero thickness.
\item $V_{CB}$ is the internal collector-base voltage, positive in reverse bias. The built-in potential is $\phi$, so that $V_{CB}+\phi$ drops across the collector.
\item $F(x)$ is the electric field component pointing from the subcollector towards the base. A positive $F$ drives electrons towards the subcollector.
\item The current flows under the emitter area $A_E$ without spreading, so $I_C=JA_E$. The collector-base junction has the area $A_C\ge A_E$, and no current flows through the part outside $A_E$.
\end{itemize}

\subsection*{Problem 1: the field under current}

The collector is depleted over its whole width. Find $F(x)$ for given $V_{CB}$ and $J$.

\paragraph{Solution.}
The electron density is $n=J/(qv)$, which does not depend on $x$. The net charge density is therefore $qN_C-J/v$. Since $F$ is counted against the direction of $x$, Gauss's law reads
\begin{equation}
\frac{dF}{dx}=-\frac{1}{\varepsilon}\left(qN_C-\frac{J}{v}\right).
\label{eq:gauss}
\end{equation}
The field is linear in $x$, so its mean value equals its value at $x=W_C/2$. The mean value is also the voltage drop divided by the width, $(V_{CB}+\phi)/W_C$. Hence
\begin{equation}
F(x)=\frac{V_{CB}+\phi}{W_C}+\frac{1}{\varepsilon}\left(qN_C-\frac{J}{v}\right)\left(\frac{W_C}{2}-x\right).
\label{eq:field}
\end{equation}
A current lowers the field at the base edge and raises it by the same amount at the subcollector edge.

\subsection*{Problem 2: the doping}

The collector is to be fully depleted at zero current for every $V_{CB}\ge V_{\min}$, where $V_{\min}+\phi>0$. Find the largest doping that allows this, and show that a current does not undo the depletion.

\paragraph{Solution.}
At $J=0$ the field falls from the base edge towards the subcollector. Full depletion requires that it has not changed sign at $x=W_C$. Equation~(\ref{eq:field}) turns this into
\begin{equation}
\frac{V_{CB}+\phi}{W_C}-\frac{qN_CW_C}{2\varepsilon}\ge 0 .
\end{equation}
The condition is most severe at the lowest voltage, $V_{CB}=V_{\min}$. The largest doping satisfies it there with the equality sign:
\begin{equation}
N_C=\frac{2\varepsilon\,(V_{\min}+\phi)}{qW_C^2}.
\label{eq:doping}
\end{equation}
With this doping the fields at the two edges become
\begin{equation}
F(0)=\frac{V_{CB}+V_{\min}+2\phi}{W_C}-\frac{JW_C}{2\varepsilon v},
\label{eq:F0}
\end{equation}
\begin{equation}
F(W_C)=\frac{V_{CB}-V_{\min}}{W_C}+\frac{JW_C}{2\varepsilon v}.
\label{eq:FW}
\end{equation}
For $V_{CB}\ge V_{\min}$ and $J\ge 0$ both terms of Eq.~(\ref{eq:FW}) are non-negative. The subcollector edge thus stays depleted under current, and the limit on $J$ comes from the base edge.

\subsection*{Problem 3: the Kirk limit}

The Kirk limit is the current density $J_{\max}$ at which $F(0)$ falls to zero. Find $J_{\max}$ for the doping of Problem 2, compare it with $qvN_C$, and show that a lower doping gives a lower limit.

\paragraph{Solution.}
Setting Eq.~(\ref{eq:F0}) to zero gives
\begin{equation}
J_{\max}=\frac{2\varepsilon v\,(V_{CB}+V_{\min}+2\phi)}{W_C^2}.
\label{eq:jmax}
\end{equation}
For $J>J_{\max}$ Eq.~(\ref{eq:field}) would give $F(0)<0$. Such a field drives holes out of the base into the collector, against the premise of a hole-free collector. The solution of Problem 1 therefore ends at $J_{\max}$.

The built-in potential enters twice. One $\phi$ belongs to the voltage drop at the operating point, the other to the voltage drop that fixed the doping. Division of Eq.~(\ref{eq:jmax}) by $qvN_C$ from Eq.~(\ref{eq:doping}) gives
\begin{equation}
\frac{J_{\max}}{qvN_C}=1+\frac{V_{CB}+\phi}{V_{\min}+\phi}.
\label{eq:ratioJ}
\end{equation}
At $V_{CB}=V_{\min}$ the limit is $2qvN_C$. The electrons then outnumber the donors two to one, and the net charge is the negative of the donor charge.

For a general doping $N$, the condition $F(0)=0$ in Eq.~(\ref{eq:field}) reads
\begin{equation}
J=qvN+\frac{2\varepsilon v\,(V_{CB}+\phi)}{W_C^2}.
\end{equation}
This limit rises with $N$, so among the dopings admitted in Problem 2 the largest one gives the largest limit.

\subsection*{Problem 4: capacitance and transit time}

Let $V_{CB}\ge V_{\min}$. From the charge on the base side of the collector, find the capacitance $C_{cb}$ at fixed current and the collector transit time $\tau_C$. The latter is defined as the base-side charge per unit current at fixed $V_{CB}$.

\paragraph{Solution.}
The field lines that reach $x=0$ end on a sheet charge in the base. Its value per area is $Q_b=-\varepsilon F(0)$, or with Eq.~(\ref{eq:F0})
\begin{equation}
Q_b=-\frac{\varepsilon}{W_C}\,(V_{CB}+V_{\min}+2\phi)+\frac{W_C}{2v}\,J .
\label{eq:qb}
\end{equation}
The capacitance per area is $-\partial Q_b/\partial V_{CB}=\varepsilon/W_C$. It does not depend on $J$, so it is the same under the emitter and in the current-free part of the junction. The whole junction has
\begin{equation}
C_{cb}=\frac{\varepsilon A_C}{W_C}.
\label{eq:ccb}
\end{equation}
The derivative with respect to the current is
\begin{equation}
\tau_C=\frac{\partial Q_b}{\partial J}=\frac{W_C}{2v}.
\label{eq:tau}
\end{equation}
This is half the time $W_C/v$ that an electron spends in the collector. The other half of the mobile charge is balanced at the subcollector edge, as the equal and opposite current terms in Eqs.~(\ref{eq:F0}) and (\ref{eq:FW}) show.

\subsection*{Problem 5: capacitance per current}

Find $C_{cb}/I_C$ at the Kirk limit, and its change when $W_C$ is halved at fixed voltages, velocity and areas, with the doping chosen anew by Eq.~(\ref{eq:doping}).

\paragraph{Solution.}
At the Kirk limit $Q_b=0$, so the two terms of Eq.~(\ref{eq:qb}) cancel:
\begin{equation}
J_{\max}\tau_C=\frac{\varepsilon}{W_C}\,(V_{CB}+V_{\min}+2\phi).
\label{eq:balance}
\end{equation}
The limit is reached when the charge carried by the current has used up the base-side charge present at zero current. With $I_C=J_{\max}A_E$ and Eq.~(\ref{eq:ccb}) it follows that
\begin{equation}
\frac{C_{cb}}{I_C}=\frac{A_C}{A_E}\,\frac{\tau_C}{V_{CB}+V_{\min}+2\phi}.
\label{eq:ci}
\end{equation}
The permittivity has cancelled, because it scales the capacitance and the limiting current alike.

Halving $W_C$ doubles $C_{cb}$ and, by Eq.~(\ref{eq:jmax}), multiplies $J_{\max}$ by four. The ratio $C_{cb}/I_C$ is halved, in agreement with $\tau_C\propto W_C$. The doping has to be raised by a factor of four.

\subsection*{Problem 6: the knee voltage}

The knee voltage $V_{CE,k}(J)$ is the lowest terminal voltage $V_{CE}$ at which the current density $J$ flows with $F(0)\ge 0$ and $V_{CB}\ge 0$. The emitter and collector have series resistances $R_E$ and $R_C$, and the base current is taken as zero. The internal base-emitter voltage follows the diode law
\begin{equation}
V_{BE}(J)=V_1+\frac{k_BT}{q}\ln\frac{J}{J_1},
\label{eq:vbe}
\end{equation}
where $V_1$ is its value at the reference density $J_1$. Find $V_{CE,k}(J)$ and its slope for current densities at which the Kirk limit sets the knee.

\paragraph{Solution.}
Inverting Eq.~(\ref{eq:jmax}) gives the internal voltage at which $J$ equals the Kirk limit:
\begin{equation}
V_k(J)=\frac{W_C^2}{2\varepsilon v}\,J-V_{\min}-2\phi .
\label{eq:vk}
\end{equation}
The Kirk limit sets the knee when $V_k\ge 0$, which means
\begin{equation}
J\ge J_0=\frac{2\varepsilon v\,(V_{\min}+2\phi)}{W_C^2}.
\label{eq:j0}
\end{equation}
Let also $\phi>0$. Then $J_0>qvN_C$, so the net charge is negative, and by Eq.~(\ref{eq:gauss}) the field grows with $x$. A field that starts with $F(0)\ge 0$ remains positive up to the subcollector, and the collector is depleted even if $V_k<V_{\min}$. Its voltage drop is smallest for $F(0)=0$, so $V_k$ is indeed the lowest internal voltage.

The terminal voltage is the sum of the two junction voltages and the resistive drops:
\begin{equation}
V_{CE,k}(J)=V_{BE}(J)+V_k(J)+JA_E(R_E+R_C).
\label{eq:knee}
\end{equation}
Its slope is
\begin{equation}
\frac{dV_{CE,k}}{dJ}=\frac{W_C^2}{2\varepsilon v}+A_E(R_E+R_C)+\frac{k_BT}{qJ}.
\label{eq:slope}
\end{equation}
If $V_{BE}$ is held at the constant value $V_1$, the last term is absent and the knee voltage is linear in $J$. The slope of that line is the sum of a space-charge part $W_C^2/(2\varepsilon v)$ and a resistive part $A_E(R_E+R_C)$.

The capacitance of Eq.~(\ref{eq:ccb}) requires $V_{CB}\ge V_{\min}$, because the part of the junction outside the emitter carries no electrons that could help to deplete it. By Eq.~(\ref{eq:ratioJ}), the knee satisfies $V_k\ge V_{\min}$ when $J\ge 2qvN_C$.

\subsection*{Problem 7: an InGaP/GaAs power transistor}

A model transistor has an InGaP emitter and a GaAs base, collector and subcollector. The collector is $W_C=1\,\mu\mathrm{m}$ wide and is to be depleted from $V_{\min}=1$ V upwards. The areas are $A_E=100\,\mu\mathrm{m}^2$ and $A_C=200\,\mu\mathrm{m}^2$, and the temperature is 300 K.

For GaAs the compiled values are a static dielectric constant of 12.87 (Rakita 2019) and a band gap of 1.42 eV (Wing 2021). The assumed parameters are $v=10^{7}$ cm/s, $R_E=3\,\Omega$, $R_C=5\,\Omega$, and $V_1=1.3$ V at $J_1=0.15\,\mathrm{mA}/\mu\mathrm{m}^2$. It is also assumed that the Fermi level lies at the valence band edge in the base and at the conduction band edge in the subcollector.

(a) Find $\phi$ and $N_C$. (b) Find $J_{\max}$, $I_C$, $C_{cb}$ and $C_{cb}/I_C$ at $V_{CB}=4$ V. (c) Find the knee voltage at 0.10, 0.15 and 0.20 $\mathrm{mA}/\mu\mathrm{m}^2$, and the parts of its slope.

\paragraph{Solution.}
(a) In equilibrium the Fermi level is flat. The conduction band edge lies one band gap above it in the base and coincides with it in the subcollector. The bands therefore drop by $E_g$ across the collector, and
\begin{equation}
\phi=\frac{E_g}{q}=1.42\ \mathrm{V}.
\end{equation}
Equation~(\ref{eq:doping}) then gives
\begin{equation}
N_C=3.44 \times 10^{15}\ \mathrm{cm}^{-3}.
\end{equation}

(b) The sum of voltages in Eq.~(\ref{eq:jmax}) is $V_{CB}+V_{\min}+2\phi=7.84$ V. The Kirk limit is
\begin{equation}
J_{\max}=0.179\ \mathrm{mA}/\mu\mathrm{m}^2,
\end{equation}
which is 3.24 times $qvN_C$. The collector current at the limit is $I_C=17.9$ mA, and Eq.~(\ref{eq:ccb}) gives $C_{cb}=22.8$ fF. With $\tau_C=5.00$ ps, Eq.~(\ref{eq:ci}) yields
\begin{equation}
\frac{C_{cb}}{I_C}=1.28\ \mathrm{ps/V}.
\end{equation}

(c) The Kirk limit sets the knee from $J_0=0.0875\,\mathrm{mA}/\mu\mathrm{m}^2$ upwards, which includes all three current densities. Equations~(\ref{eq:vbe}), (\ref{eq:vk}) and (\ref{eq:knee}) give the following voltages.

\begin{center}
\begin{tabular}{cccc}
\hline
$J$ ($\mathrm{mA}/\mu\mathrm{m}^2$) & $V_k$ (V) & $JA_E(R_E+R_C)$ (V) & $V_{CE,k}$ (V)\\
\hline
0.10 & 0.55 & 0.08 & 1.92\\
0.15 & 2.74 & 0.12 & 4.16\\
0.20 & 4.94 & 0.16 & 6.40\\
\hline
\end{tabular}
\end{center}

In the first row $V_k$ lies below $V_{\min}$, so at that knee the junction outside the emitter is not fully depleted. In the other two rows $V_k$ exceeds $V_{\min}$, and Eq.~(\ref{eq:ccb}) holds down to the knee.

The space-charge part of the slope is
\begin{equation}
\frac{W_C^2}{2\varepsilon v}=43.9\ \mathrm{k}\Omega\,\mu\mathrm{m}^2,
\end{equation}
and the resistive part is $0.800\ \mathrm{k}\Omega\,\mu\mathrm{m}^2$. The diode term $k_BT/(qJ)$ is largest in the first row, where it amounts to $0.259\ \mathrm{k}\Omega\,\mu\mathrm{m}^2$. Divided by $A_E$, the space-charge part corresponds to a resistance of 439 $\Omega$, compared with $R_E+R_C=8.0\,\Omega$. In this model the rise of the knee voltage with current is thus set mainly by the space charge of the electrons in the collector.